\section*{When longer roughness correlation raises the mobility of an inversion layer}

\section{One scattering angle}

Electrons in a silicon inversion layer move along an interface whose height $\eta(\mathbf r)$ varies from place to place. Let its mean be zero and its correlation Gaussian,
\begin{equation}
\langle \eta(\mathbf r_0)\,\eta(\mathbf r_0+\mathbf r)\rangle=\Delta^2 e^{-r^2/\Lambda^2},
\label{corr}
\end{equation}
with rms height $\Delta$ and correlation length $\Lambda$. (If the exponent is written $-r^2/2L^2$ instead, then $L=\Lambda/\sqrt2$.) The Fourier transform factorizes into two Gaussian integrals and gives the power spectrum
\begin{equation}
S(q)=\Delta^2\!\int\! d^2r\, e^{-r^2/\Lambda^2-i\mathbf q\cdot\mathbf r}
=\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}.
\label{spec}
\end{equation}

Consider only electrons thrown straight back, from $\mathbf k$ to $-\mathbf k$. The wavevector transfer is $q=2k$, and in lowest order the rate is proportional to $S(2k)$, that is, to $\Lambda^2e^{-k^2\Lambda^2}$. Its derivative is
\begin{equation}
\frac{d}{d\Lambda}\left(\Lambda^2e^{-k^2\Lambda^2}\right)=2\Lambda\,(1-k^2\Lambda^2)\,e^{-k^2\Lambda^2},
\end{equation}
so backscattering is strongest at $\Lambda=1/k$ and weakens beyond it. A long, gentle undulation has almost no Fourier component short enough to reverse an electron.

The belief that a longer correlation length always lowers the mobility looks at $S(0)=\pi\Delta^2\Lambda^2$, which does grow without limit. But the total weight is fixed by the height:
\begin{equation}
\int\!\frac{d^2q}{(2\pi)^2}S(q)=\frac{\pi\Delta^2\Lambda^2}{4\pi^2}\,\frac{4\pi}{\Lambda^2}=\Delta^2 .
\end{equation}
At fixed $\Delta$, lengthening $\Lambda$ moves weight towards small $q$, where a collision turns the electron little. What this does to the mobility requires the sum over all angles.

\section{The counter-example}

\subsection{Coupling to the interface}

Take one isotropic subband with in-plane mass $m$, a hard wall at the interface, and a confining potential energy $V(z)$ that stays fixed when the wall moves. If the wall moves by $\eta$, the coordinate $\zeta=z-\eta$ brings it back to $\zeta=0$ and turns the potential into $V(\zeta+\eta)\simeq V(\zeta)+\eta V'(\zeta)$. When $\eta$ depends on $\mathbf r$, the in-plane kinetic energy also acquires first-order terms, each with one derivative $\partial_\zeta$. The mean of $\partial_\zeta$ in a real bound state vanishes, so within the subband the perturbation is $\eta(\mathbf r)\langle V'\rangle$.

Let $N$ and $N_{\rm dep}$ be the areal densities of inversion and depletion charge, and $P(z)=\int_0^z\psi^2dz'$ the fraction of electrons above depth $z$. Gauss's law gives
\begin{equation}
V'(z)=\frac{e^2}{\varepsilon_s}\left\{N_{\rm dep}+N[1-P(z)]\right\}.
\end{equation}
Since $\psi^2=P'$, the average of $P$ is $\int PP'dz=\tfrac12$. Hence
\begin{equation}
\langle V'\rangle=eF,\qquad F=\frac{e\,(N_{\rm dep}+N/2)}{\varepsilon_s}.
\label{field}
\end{equation}
The depletion field is taken as uniform across the layer. Changes of image charge and interface polarization caused by the rough boundary are left out, and for now so is screening by the electrons. The polarization term is not small at a Si--SiO$_2$ interface. For the example below it adds roughly $0.8\,eF$ at small $q$ and $0.3\,eF$ at $q=2k_F$. This about doubles the rates and, because the added term falls with $q$, moves the unscreened maximum from 4.09 to about 4.2 nm. The exact critical length derived below holds for a coupling that does not depend on $q$.

\subsection{The momentum-relaxation rate}

A weak electric field adds to the distribution on the circle of constant energy a part $\delta f\propto\cos\varphi$. Let $W(\theta)$ be the rate of elastic scattering through $\theta$, an even function. Collisions remove $\delta f$ at the rate
\begin{equation}
\int\! d\theta\, W(\theta)\,[\cos\varphi-\cos(\varphi+\theta)]
=\cos\varphi\int\! d\theta\, W(\theta)(1-\cos\theta),
\end{equation}
because the term with $\sin\varphi\sin\theta$ integrates to zero. Each collision therefore counts with weight $1-\cos\theta$.

For a sample of area $A$ the averaged squared matrix element is $(eF)^2S(q)/A$. The golden rule needs the density of final states,
\begin{equation}
\int\!\frac{d^2k'}{(2\pi)^2}\,\delta(E-E')=\frac{m}{4\pi^2\hbar^2}\int_0^{2\pi}\!d\theta ,
\end{equation}
where $k'dk'=m\,dE'/\hbar^2$ was used. Multiplying by $2\pi/\hbar$ gives
\begin{equation}
\frac1\tau=\frac{m(eF)^2}{2\pi\hbar^3}\int_0^{2\pi}\!d\theta\,S(q)(1-\cos\theta),
\qquad q^2=2k^2(1-\cos\theta).
\label{rate}
\end{equation}
Set $x=k^2\Lambda^2/2$, so that $q^2\Lambda^2/4=x(1-\cos\theta)$. The modified Bessel functions are $I_0(x)=\frac1{2\pi}\int_0^{2\pi}e^{x\cos\theta}d\theta$ and $I_1(x)=\frac1{2\pi}\int_0^{2\pi}\cos\theta\,e^{x\cos\theta}d\theta$. Thus
\begin{equation}
\int_0^{2\pi}(1-\cos\theta)\,e^{-x(1-\cos\theta)}d\theta=2\pi e^{-x}[I_0(x)-I_1(x)].
\label{angle}
\end{equation}
Inserting this and $\Lambda^2=2x/k^2$, with $E=\hbar^2k^2/2m$,
\begin{equation}
\frac1\tau=\frac{\pi(eF\Delta)^2}{\hbar E}\,g(x),\qquad g(x)=x\,e^{-x}[I_0(x)-I_1(x)].
\label{closed}
\end{equation}
At low temperature the current is carried at the Fermi energy, and the roughness-limited mobility is $\mu=e\tau/m$ at $k=k_F$.

\subsection{Numbers}

Take a (100) Si--SiO$_2$ layer at 4.2 K with rough typical values: $N=3\times10^{12}$ cm$^{-2}$, $N_{\rm dep}=10^{12}$ cm$^{-2}$, $\Delta=0.2$ nm, $m=0.19\,m_0$, two valleys and two spins. Then $k_F=\sqrt{\pi N}=0.307$ nm$^{-1}$ and $E_F=18.9$ meV. Equation (\ref{field}) gives $F=0.387$ MV/cm, so $eF\Delta=7.73$ meV. The prefactor of (\ref{closed}) is
\begin{equation}
\frac{\pi(7.73\ {\rm meV})^2}{\hbar\,(18.9\ {\rm meV})}=1.51\times10^{13}\ {\rm s^{-1}} .
\end{equation}

For $\Lambda=2$ nm, $x=(0.307\times2)^2/2=0.1885$. The series $I_0\simeq1+x^2/4$ and $I_1\simeq x/2+x^3/16$ give $I_0-I_1=0.914$, hence $g=0.1885\times0.828\times0.914=0.143$ and $1/\tau=2.16\times10^{12}$ s$^{-1}$. The mobility is $4.3\times10^3$ cm$^2$/Vs. The other rows follow in the same way; $1/\tau_{\rm tot}$ counts all collisions, without the factor $1-\cos\theta$.

\begin{center}
\begin{tabular}{ccccc}
$\Lambda$ & $1/\tau$ & $1/\tau_{\rm tot}$ & mean & $\mu$\\
(nm) & ($10^{12}$ s$^{-1}$) & ($10^{12}$ s$^{-1}$) & $1-\cos\theta$ & (cm$^2$/Vs)\\
\hline
1.00 & 0.66 & 0.68 & 0.976 & 13960\\
2.00 & 2.16 & 2.38 & 0.906 & 4300\\
4.09 & 3.98 & 6.29 & 0.633 & 2320\\
8.00 & 2.08 & 11.0 & 0.189 & 4440\\
12.0 & 1.23 & 16.0 & 0.077 & 7510
\end{tabular}
\end{center}

Density, field and rms height are the same in every row. Between 4.09 and 8 nm the correlation length almost doubles, and so does the mobility. This refutes the unconditional belief within the model. The mobility at 2 nm recurs at 7.82 nm, so even a perfectly known roughness-limited mobility, with $\Delta$, $F$ and $k_F$ given, does not fix $\Lambda$.

\section{The correct statement and its proof}

\textbf{Statement.} For unscreened Gaussian roughness in lowest Born order, at fixed $\Delta$, $F$ and $k$, the momentum-relaxation rate has exactly one maximum as a function of $\Lambda$. It lies where
\begin{equation}
\frac{I_1(x)}{I_0(x)}=1-\frac1{2x},\qquad x=\frac{k^2\Lambda^2}{2},
\label{cond}
\end{equation}
that is, at $x=0.790$ and $k\Lambda=1.257$. Below this length a longer correlation lowers the degenerate mobility; above it, a longer correlation raises it.

\subsection{The two limits}

For $x\to0$, $I_0\to1$ and $I_1\to0$, so $g\to x$ and the rate grows as $\Lambda^2$. The surface then looks like white noise to the electron: $S$ is nearly constant up to $q=2k$, and the argument from $S(0)$ is sound.

For $x\gg1$ only small angles contribute to (\ref{angle}), and $1-\cos\theta\simeq\theta^2/2$:
\begin{equation}
\int_{-\infty}^{\infty}\frac{\theta^2}{2}\,e^{-x\theta^2/2}d\theta=\frac{\sqrt{2\pi}}{2\,x^{3/2}},
\qquad
g\simeq\frac{x}{2\pi}\,\frac{\sqrt{2\pi}}{2x^{3/2}}=\frac{1}{2\sqrt{2\pi x}} .
\label{large}
\end{equation}
The rate falls as $1/\Lambda$. The powers can be counted directly: the spectrum contributes $\Lambda^2$, the range of angles $1/\Lambda$, and the weight $\theta^2/2$ another $1/\Lambda^2$.

\subsection{Exactly one maximum}

The limits require a maximum but do not exclude several. Use $I_0'=I_1$ and $I_1'=I_0-I_1/x$:
\begin{align}
e^xg'&=(1-x)(I_0-I_1)+x\left(I_1-I_0+\frac{I_1}{x}\right)\nonumber\\
&=I_0-2x(I_0-I_1)=2x\,I_0\,c(x),
\label{gprime}
\end{align}
where
\begin{equation}
c(x)=\rho(x)-1+\frac1{2x},\qquad \rho=\frac{I_1}{I_0}.
\end{equation}
Since $2xI_0>0$, $g'$ has the sign of $c$, and $c=0$ is condition (\ref{cond}). The ratio obeys
\begin{equation}
\rho'=\frac{I_1'}{I_0}-\frac{I_1I_0'}{I_0^2}=1-\frac{\rho}{x}-\rho^2 .
\label{ric}
\end{equation}
At a zero of $c$, $\rho=1-1/(2x)$, so
\begin{align}
\rho'&=1-\frac1x+\frac1{2x^2}-\left(1-\frac1x+\frac1{4x^2}\right)=\frac1{4x^2},\\
c'&=\rho'-\frac1{2x^2}=-\frac1{4x^2}<0 .
\end{align}
Thus $c$ can cross zero only downwards. Two successive downward crossings would need an upward one between them, so there is at most one zero. There is at least one, because $c\to+\infty$ for $x\to0$, while $c$ must be negative somewhere for the positive function $g$ to fall to zero at large $x$. This proves the statement.

Numerically the root is $x=0.78998$, where $g=0.2637$. For the example, $\Lambda=1.257/(0.307\ {\rm nm^{-1}})=4.09$ nm and $1/\tau=0.2637\times1.51\times10^{13}=3.98\times10^{12}$ s$^{-1}$, as in the table. A direct search for the maximum of the angular integral (\ref{rate}) agrees with this root to better than $10^{-4}$ in $k\Lambda$.

\subsection{Why the rate falls: more collisions, smaller turns}

Without the factor $1-\cos\theta$, the same integral gives the total collision rate, with $G(x)=xe^{-x}I_0(x)$ in place of $g$. Its derivative is
\begin{equation}
e^xG'=I_0-xI_0+xI_1=x\,I_0\,u(x),\qquad u=\rho-1+\frac1x .
\end{equation}
For $x\le1$, $u\geq\rho>0$. Suppose $u$ first reached zero at some $x>1$. There $\rho=1-1/x$, and (\ref{ric}) gives $\rho'=1/x$, so $u'=1/x-1/x^2>0$. A function that comes down to its first zero from positive values cannot have a positive slope there. Hence $u>0$ everywhere, and the number of collisions per second rises with $\Lambda$ at all lengths.

The decline of $1/\tau$ is therefore due to the angles. The mean of $1-\cos\theta$ per collision is $g/G=1-\rho$. At the maximum it equals $1/(2x)=0.633$, by (\ref{cond}). From 4.09 to 8 nm the collision rate grows by a factor 1.75, but the mean of $1-\cos\theta$ drops by a factor 3.35, and the product falls to about half. Without screening, and in lowest order, a longer $\Lambda$ on this side of the maximum thus raises both the level broadening, which is sensitive to every collision, and the mobility. The first suggests stronger scattering, the second weaker. Screening can remove this contrast, as the next section shows.

\section{Screening keeps the maximum}

The electrons rearrange and weaken the potential. Let static screening multiply $S(q)$ by a positive factor $w(q)$ that increases with $q$ and does not depend on $\Lambda$. Then
\begin{equation}
\Lambda\frac{d}{d\Lambda}\frac1\tau\;\propto\;\int_0^{2\pi}\!d\theta\,(1-\cos\theta)\,w(q)\,\Lambda^2e^{-q^2\Lambda^2/4}\left(1-\frac{q^2\Lambda^2}{4}\right).
\label{scr}
\end{equation}
Since $q\le2k$, the last bracket is nowhere negative for $k\Lambda\le1$, and the rate still rises there. For larger $\Lambda$ the bracket changes sign at $q_0=2/\Lambda$. Because $w$ is below $w(q_0)$ where the bracket is positive and above it where the bracket is negative, the integral is smaller than $w(q_0)$ times the unscreened one. The latter is zero or negative once $k\Lambda\ge1.257$. Hence every maximum of the screened rate lies between $k\Lambda=1$ and $1.257$, and beyond the unscreened critical length the screened mobility rises too. The comparison of 4.09 with 8 nm keeps its direction.

To size the effect, treat the electrons as a thin sheet at the interface with Thomas--Fermi screening. This gives $w=[q/(q+q_s)]^2$ with $q_s=e^2D/(2\bar\varepsilon)$, where $D=2m/(\pi\hbar^2)$ is the density of states of two valleys and two spins, and $\bar\varepsilon$ is the mean permittivity of silicon and oxide. At low temperature this form holds for $q\le2k_F$, the range needed here. The sheet is the limit of strongest screening within this description, since a finite depth weakens the repulsion between the electrons. Here $q_s=1.84$ nm$^{-1}$, three times $2k_F$. The maximum moves from 4.09 to 3.73 nm, with $k_F\Lambda=1.146$, and the rate at 4.09 nm drops to 0.043 of its unscreened value. In this limit screening shifts the maximum by 9\% but raises the mobility at 4.09 nm by a factor of about 23; with the electrons spread over their computed depth, that factor is about 9 and the maximum lies at 3.69 nm, so the sheet bounds the strength of screening but not the shift of the maximum. At longer $\Lambda$ the factor is larger, because the collisions there involve smaller $q$, where $w$ is smaller. Screening also changes how the total collision rate depends on $\Lambda$. For $q\ll q_s$, $w\simeq q^2/q_s^2=2k^2(1-\cos\theta)/q_s^2$, so $w$ weights the total rate as $1-\cos\theta$ weighted the unscreened momentum-relaxation rate. By the same count of powers, the screened total rate falls as $1/\Lambda$ at long $\Lambda$. There the level broadening shrinks while the mobility rises, and both indicate weaker scattering. The mobilities in the table show a trend and are not predictions for a device.

\section{The model beside a real interface}

For thermal oxides on silicon, rms heights of roughly 0.2 to 0.5 nm and correlation lengths of roughly 1 to 3 nm are typical. The example's height is at the low end, and its rows at 8 and 12 nm are far longer than typical. At $3\times10^{12}$ cm$^{-2}$ and low temperature such interfaces lie below the critical length, so the familiar rule, longer correlation and lower mobility, holds for them in this model. Its range shrinks with density, because the critical length varies as $1/k_F\propto N^{-1/2}$: it is 7.1 nm at $10^{12}$ cm$^{-2}$ and 3.2 nm at $5\times10^{12}$ cm$^{-2}$. Among the low-temperature effects sized here, screening changes the mobility most, while the shape of the correlation shifts the critical length more.

\textbf{Shape of the correlation.} For an exponential correlation $\Delta^2e^{-r/\Lambda}$ the maximum of the unscreened rate is at $k_F\Lambda=1.09$, or 3.55 nm. The turning point survives, but its position depends on the assumed shape. With screening in the sheet limit as well, it lies at 2.8 nm, inside the typical range of correlation lengths, so the familiar rule can then fail near the upper end of that range. The failure is slight there: from 2.8 to 3 nm the rate falls by only about 0.2\%.

\textbf{Temperature.} Thermal averaging at 4.2 K leaves the mobility minimum at 4.09 nm. At 300 K, with roughness alone and one subband, it moves to 2.0 nm. Each energy has its own critical length $1.257/k$, and the average that gives the mobility favours fast electrons, whose critical lengths are shorter; this accounts for the direction of the shift. The room-temperature value is only an indication, because phonons are missing and $k_BT=25.9$ meV is no longer small compared with the distance to higher levels: with the low-temperature level spacings, fewer than half of the electrons would remain in the lowest subband.

\textbf{Occupied levels.} In a self-consistent solution for the smooth interface, the next subband lies 48 meV and the lowest level of the other valleys 47 meV above the ground level. Both exceed $E_F=18.9$ meV, so one subband is consistent at 4.2 K.

\textbf{Strength of scattering.} The Born result needs $\hbar/\tau_{\rm tot}\ll E_F$. Without screening this ratio is 0.22 at the maximum, 0.38 at 8 nm and 0.56 at 12 nm, so the last rows of the table are rough. In the sheet limit, $w\le(1+q_s/2k_F)^{-2}=1/16$ for every allowed $q$, which brings even the last ratio below 0.04. The long-$\Lambda$ side is thus better founded with strong screening than without it.

\textbf{Fields.} The mean electron depth is 1.7 nm. Inversion at 4.2 K without substrate bias requires the depletion layer to bend the bands by about 1.2 eV. With the assumed $N_{\rm dep}$ this means about $6.5\times10^{16}$ cm$^{-3}$ acceptors and a layer about 150 nm wide, and the decay of its field lowers $F$ by about 0.4\%. (The numerical output uses the rounder value $10^{17}$ cm$^{-3}$, which gives 100 nm and overestimates the correction as 0.7\%.) The oxide field is 1.9 MV/cm, well below the rough breakdown value of 10 MV/cm.

When samples are compared, the height must be held fixed as well. The rate varies as $\Delta^2$, so a process that lengthens $\Lambda$ and also changes $\Delta$ can move the mobility either way on both sides of the maximum. Most of the values behind these figures are listed in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
inversion density 3.0e+12 cm^-2, depletion 1.0e+12 cm^-2
rms height 0.20 nm, in-plane mass 0.19 m0, valleys 2
Fermi wavevector 0.3070 nm^-1, Fermi energy 18.90 meV
mean normal field 0.3866 MV/cm, e*F*rms 7.733 meV
wall-shift force 38.665 meV/nm, e*F 38.665 meV/nm
rate prefactor pi(eF rms)^2/(hbar EF) 1.5102e+13 s^-1
x at maximum 0.78998, k*L at maximum 1.25696, g 0.26374
I1/I0 at maximum 0.36707
critical correlation length 4.094 nm
log slopes of transport rate: short L 1.9998, long L -1.0006
log slope of total rate at long L 0.9998
largest lattice-sum deviation 1.8e-04 (relative)
largest Boltzmann-solve deviation 1.6e-15 (relative)
L nm | 1/tau 1e12/s | total 1e12/s | mean 1-cos | mobility cm2/Vs | hbar*total/EF
 1.000 | 0.663 | 0.679 | 0.9764 | 13956 | 0.024
 2.000 | 2.155 | 2.379 | 0.9062 | 4295 | 0.083
 4.094 | 3.983 | 6.293 | 0.6329 | 2324 | 0.219
 8.000 | 2.084 | 11.035 | 0.1888 | 4442 | 0.384
12.000 | 1.232 | 16.013 | 0.0769 | 7514 | 0.558
length with the same mobility as 2 nm: 7.819 nm
density 1e+12 cm^-2: critical L 7.092 nm, EF 6.30 meV, smallest gap 39.3 meV
density 5e+12 cm^-2: critical L 3.171 nm, EF 31.50 meV, smallest gap 52.8 meV
Neglected effects, main example:
next subband 47.7 meV, other valley ladder 46.7 meV up
screening wavevector 1.841 nm^-1, over 2kF 2.999
screened maximum: k*L 1.1457, L 3.732 nm
screened/unscreened rate at the critical length 0.0426
4.2 K: kT 0.362 meV, mobility minimum at L 4.090 nm, 2328 cm2/Vs
300.0 K: kT 25.852 meV, mobility minimum at L 2.040 nm, 8647 cm2/Vs
exponential correlation: maximum at k*L 1.0898, L 3.550 nm
acceptors 1e+17 cm^-3: depletion width 100 nm
mean electron depth 1.70 nm, mean field lowered by 0.68 %
oxide field 1.86 MV/cm
\end{verbatim}
